# When a fast interstitial metal fills a silicon wafer nearly uniformly

## Definitions and conventions

A wafer occupies $0<x<L$. Metal interstitials $M_i$ have concentration $C_i(x,t)$ and constant diffusivity $D_i$. Metal atoms on lattice sites, $M_s$, have concentration $C_s(x,t)$ and do not move. Silicon self-interstitials have concentration $I(x,t)$ and diffusivity $D_I$. Equilibrium values at the anneal temperature are $C_{\rm eq}$, $C_{s,\rm eq}$ and $I_{\rm eq}$. A subscript $m$ denotes the wafer centre.

The crystal is initially free of metal and has no dislocations. Temperature is constant, and diffusion is one-dimensional. An ample source holds $C_i=C_{\rm eq}$ at both faces unless stated otherwise. The transit time and the relative shortfall are

$$T_L=\frac{L^2}{D_i},\qquad \delta(x,t)=1-\frac{C_i(x,t)}{C_{\rm eq}} .$$

"Nearly uniform" will mean that the largest shortfall is at most 5%.

## The estimate, and what it omits

Diffusion across a distance $L$ takes a time of order $L^2/D_i$. For gold in silicon near 1000 °C, take the rough values $D_i=5\times10^{-6}$ cm²/s and $L=500$ µm $=0.050$ cm. Then

$$T_L=\frac{(0.050)^2}{5\times10^{-6}}\ \text{s}=500\ \text{s},\qquad \frac{t}{T_L}=\frac{3600}{500}=7.2$$

for a one-hour anneal. Transit alone therefore allows a nearly uniform interstitial concentration.

Interstitials are also lost to lattice sites. Suppose this drain has a constant, uniform rate $R$ per volume. In steady state $D_iC_i''=R$. With $C_i=C_{\rm eq}$ at both faces, the solution is

$$C_{\rm eq}-C_i=\frac{R\,x(L-x)}{2D_i},\qquad \delta_m=\frac{RL^2}{8D_iC_{\rm eq}} .$$

Take $C_{\rm eq}=2\times10^{14}$ cm⁻³ and $C_{s,\rm eq}=10^{16}$ cm⁻³. Filling the wafer to $C_{s,\rm eq}$ in one hour would need $R=C_{s,\rm eq}/t=2.8\times10^{12}$ cm⁻³ s⁻¹, and $\delta_m$ would be 87%. An anneal time longer than $T_L$ is thus not sufficient by itself. The exchange mechanism decides how large the drain is.

## Diffusion without exchange

The shortfall obeys $\partial_t\delta=D_i\delta''$, with $\delta=1$ initially and $\delta=0$ at the faces. Expand it in functions that vanish there:

$$\delta=\sum_n b_n\sin\frac{n\pi x}{L}\,e^{-n^2\pi^2t/T_L},\qquad
b_n=\frac2L\int_0^L\sin\frac{n\pi x}{L}\,dx=\frac{2[1-(-1)^n]}{n\pi}.$$

Even terms vanish, and $b_1=4/\pi$. The next surviving term, $n=3$, decays nine times as fast. Once it has died out,

$$\delta_m\simeq\frac4\pi e^{-\pi^2t/T_L}.$$

Setting $\delta_m=\varepsilon$ and taking the logarithm gives

$$t_\varepsilon=\frac{T_L}{\pi^2}\ln\frac{4}{\pi\varepsilon}.$$

For $\varepsilon=0.05$ this is $0.328\,T_L=164$ s.

If metal enters at $x=0$ and cannot cross the rear face, then $C_i'(L)=0$. Reflecting the profile about $x=L$ gives a wafer of thickness $2L$ with two sources, whose centre is the real rear face. Replacing $L$ by $2L$ multiplies the time by four, to $1.31\,T_L=656$ s.

A finite-difference solution gives shortfalls at $t=T_L$ of 0.0066% for two sources and 10.8% for one. The bare statement "$t$ equals $L^2/D_i$" therefore means different things in the two geometries.

## Dissociative exchange: a finite delay

In dissociative exchange an interstitial fills a vacancy, $M_i+V\rightarrow M_s$. Let there be $N$ vacancies per volume at the start. Assume that all are filled, none are replenished, and release is negligible. Metal conservation reads

$$\partial_t(C_i+C_s)=D_iC_i''.$$

Integrate over all time. At each interior point $C_i+C_s$ rises from zero to $C_{\rm eq}+N$. Define

$$W(x)=\int_0^\infty\left(1-\frac{C_i}{C_{\rm eq}}\right)dt .$$

Since $C_i''=-C_{\rm eq}\delta''$, the integrated balance is

$$C_{\rm eq}+N=-D_iC_{\rm eq}W''.$$

With $W=0$ at the faces, two integrations give

$$W=\left(1+\frac{N}{C_{\rm eq}}\right)\frac{x(L-x)}{2D_i},\qquad
W_m=\frac{L^2}{8D_i}\left(1+\frac{N}{C_{\rm eq}}\right).$$

The trapping rate has dropped out. $W_m$ is an integrated filling delay, not the time to reach 95%.

Without vacancies $W_m=62.5$ s. For an assumed $N=10^{14}$ cm⁻³ it is $62.5\times1.5=93.75$ s, and for $N=10^{15}$ cm⁻³ it is 375 s. Numerical solutions of the trapping equations give the same two delays to the digits quoted. A finite stock of vacancies postpones filling but does not leave a lasting drain. In a real wafer the faces resupply vacancies, with diffusivity $D_V$ and equilibrium concentration $V_{\rm eq}$, and a drain persists. Balancing the two fluxes gives $D_i(C_{\rm eq}-C_i)\simeq D_V(V_{\rm eq}-V)$, so this lasting shortfall is at most about $D_VV_{\rm eq}/(D_iC_{\rm eq})$, which is 0.2% for a rough $D_VV_{\rm eq}=2\times10^{6}$ cm⁻¹ s⁻¹.

## Kick-out exchange: a slowly fading drain

In kick-out exchange, $M_i\rightleftharpoons M_s+I$, every substitution creates a self-interstitial. With $r$ the net forward rate per volume,

$$\partial_tC_i=D_iC_i''-r,\qquad \partial_tC_s=r,\qquad \partial_tI=D_II''+r .$$

Initially $I=I_{\rm eq}$ throughout the wafer, and both faces stay at that value. If the reaction is fast, local equilibrium requires

$$\frac{C_sI}{C_i}=\frac{C_{s,\rm eq}I_{\rm eq}}{C_{\rm eq}} .$$

Where $C_i\simeq C_{\rm eq}$, this becomes $C_sI\simeq K$ with $K=C_{s,\rm eq}I_{\rm eq}$. More substitution therefore requires a lower $I$, so self-interstitials must leave the wafer.

Consider times when $I\ll C_s$. Storage of self-interstitials is then small beside their production, so $r\simeq-D_II''$ and

$$\partial_tC_s=-D_I\,\partial_x^2\!\left(\frac{K}{C_s}\right).$$

Try $C_s=\sqrt t/h(x)$, which makes $I=Kh/\sqrt t$. The left side is $1/(2h\sqrt t)$ and the right side is $-D_IKh''/\sqrt t$. The time dependence cancels:

$$h''=-\frac{1}{2D_IKh}.$$

Multiply by $h'$ and integrate from the centre, where $h=h_m$ and $h'=0$:

$$h'^2=\frac{1}{D_IK}\ln\frac{h_m}{h}.$$

On the left half $h'>0$. If $I_{\rm eq}\ll I_m$, the face value of $h$ may be set to zero. Separating variables gives

$$\frac L2=\sqrt{D_IK}\int_0^{h_m}\frac{dh}{\sqrt{\ln(h_m/h)}} .$$

Substitute $h=h_me^{-u^2}$. Then $dh=-2uh_me^{-u^2}du$ and the root equals $u$, so

$$\frac L2=\sqrt{D_IK}\,h_m\,2\int_0^\infty e^{-u^2}du=h_m\sqrt{\pi D_IK}.$$

Since $C_{s,m}=\sqrt t/h_m$,

$$C_{s,m}=\frac2L\sqrt{\pi D_IC_{s,\rm eq}I_{\rm eq}\,t}.$$

This holds for $I_{\rm eq}\ll I_m\ll C_{s,m}$. It fails close to the faces, where setting $h=0$ would make $C_s$ infinite instead of $C_{s,\rm eq}$.

The interstitial shortfall follows from the two fluxes. When storage of both mobile species is small beside $r$, $D_iC_i''\simeq r$ and $D_II''\simeq-r$. Adding them gives

$$(D_iC_i+D_II)''\simeq0 .$$

The bracket is therefore linear in $x$. It has the same value at both faces, so it is constant:

$$D_i(C_{\rm eq}-C_i)\simeq D_I(I-I_{\rm eq}).$$

At the centre, with $I_m\gg I_{\rm eq}$, this becomes $\delta_m\simeq D_II_m/(D_iC_{\rm eq})$. Now use $I_m=K/C_{s,m}$. Squaring the result for $C_{s,m}$ gives $D_IK=C_{s,m}^2L^2/(4\pi t)$, hence

$$D_II_m=\frac{D_IK}{C_{s,m}}=\frac{C_{s,m}L^2}{4\pi t},\qquad
\boxed{\delta_m\simeq\frac{C_{s,m}}{C_{\rm eq}}\,\frac{T_L}{4\pi t}} .$$

Because $C_{s,m}\propto\sqrt t$, the shortfall falls approximately as $t^{-1/2}$, not exponentially, as long as $I_m$ remains much larger than $I_{\rm eq}$. Inserting $C_{s,m}$ and solving $\delta_m=\varepsilon$ for time gives

$$t_\varepsilon\simeq T_L\,\frac{D_IC_{s,\rm eq}I_{\rm eq}}{4\pi D_iC_{\rm eq}^2\varepsilon^2}.$$

The time still scales as $L^2/D_i$ when the other factor is fixed, but that factor can be much larger than the bare 0.328. The formula applies if the resulting time is several times the bare filling time and if $I_{\rm eq}\ll I_m\ll C_{s,m}$ at that time. Its error grows quickly with $I_{\rm eq}/I_m$: for the parameters below it overestimates the time by 5% at $\varepsilon=0.05$ and by 25% at $\varepsilon=0.02$, where $I_{\rm eq}/I_m\simeq0.13$.

## Comparison for the one-hour anneal

Take $D_I=3\times10^{-6}$ cm²/s and $I_{\rm eq}=10^{12}$ cm⁻³, again as rough values. Then $K=10^{28}$ cm⁻⁶ and

$$C_{s,m}=\frac{2}{0.050}\sqrt{\pi(3\times10^{-6})(10^{28})(3600)}\ \text{cm}^{-3}=7.4\times10^{14}\ \text{cm}^{-3},$$

$$\delta_m=\frac{7.37\times10^{14}}{2\times10^{14}}\,\frac{500}{4\pi(3600)}=0.041 .$$

These formulas were compared with a numerical solution of all three kick-out equations, using an assumed exchange rate of 10 s⁻¹ and no assumption that $C_i$ is uniform.

| Quantity | Formula | Numerical solution |
|---|---:|---:|
| $C_{s,m}$ (cm⁻³) | $7.4\times10^{14}$ | $6.9\times10^{14}$ |
| Central shortfall | 4.1% | 3.9% |
| Time to 95% | 2390 s | 2260 s |

Halving the number of grid intervals changes the computed shortfall from 3.886% to 3.885%. The two sides of the flux balance agree within 1%. The computed $I_m=1.40\times10^{13}$ cm⁻³ gives $I_{\rm eq}/I_m=0.07$ and $I_m/C_{s,m}=0.02$, so the required inequalities hold to several percent.

The wafer does become nearly uniform in interstitial metal within the hour. It takes about 2260 s, however, roughly 14 times the bare 164 s. Substitutional metal remains far from uniform: it is $10^{16}$ cm⁻³ at the faces and $6.9\times10^{14}$ cm⁻³ at the centre.

## One metal source

Let metal enter at $x=0$ only, while self-interstitials can still leave through both faces. Write $q=\partial_t(C_i+C_s)$ for the local metal uptake rate. Then $D_iC_i''=q$ and $C_i'(L)=0$. Integrating from $x$ to the rear gives

$$-D_iC_i'(x)=\int_x^Lq(y)\,dy .$$

A second integration, followed by exchange of the integration order, gives

$$D_i[C_{\rm eq}-C_i(L)]=\int_0^L\!dx\int_x^L\!q(y)\,dy=\int_0^Ly\,q(y)\,dy .$$

Let $J=\int_0^Lq\,dy$ be the total uptake per area and time. If uptake is symmetric about the midplane, its mean depth is $L/2$, and

$$\delta(L)\simeq\frac{JL}{2D_iC_{\rm eq}} .$$

With $J$ taken from the numerical one-source solution, this estimate gives 21.4% after one hour. The computed shortfall is 22.5%. By the preceding identity, the mean uptake depth is $(22.5/21.4)(L/2)\simeq0.525L$, slightly towards the rear. The one-source wafer fails the 5% criterion even though $t=7.2\,T_L$ far exceeds its bare filling time of $1.31\,T_L$.

## Relation to a real gold anneal

The parameters represent the regime of gold in dislocation-free silicon near 1000 °C, not a calibrated process. If $D_iC_{\rm eq}$ were three times smaller, with $D_I$, $I_{\rm eq}$ and $C_{s,\rm eq}$ fixed, the two-source formula would give 12% instead of 4.1%. Dislocations break a central assumption because they can absorb self-interstitials inside the wafer and so speed substitution. In the limit of perfect internal sinks, $I$ stays at $I_{\rm eq}$ and local equilibrium gives $C_s=(C_{s,\rm eq}/C_{\rm eq})C_i=50\,C_i$. Metal conservation then becomes $51\,\partial_tC_i=D_iC_i''$, which is bare diffusion with $D_i$ replaced by $D_i/51$. The two-source filling time rises to $51\times164\ \text{s}\simeq8400$ s, and the central shortfall after one hour is 32%. The 87% found earlier belongs to an imposed constant drain and does not describe this limit.

Some other effects can be sized roughly. Two 10 nm gold films, one on each face, together contain $1.2\times10^{17}$ atoms per cm² of wafer, against a computed uptake of $7.7\times10^{13}$ atoms/cm², so the source is ample if the film remains accessible. For an assumed migration energy of 0.4 eV, a 25 K temperature error changes $D_i$ by about 7%; the other parameters are more sensitive and are not included in that figure. The product $D_II_{\rm eq}$, with an activation energy near 5 eV, changes by a factor of about 2.4 over the same 25 K. The largest metal concentration is well below 1% of the intrinsic carrier concentration at this temperature, which makes the metal's own built-in field weak in a lightly doped wafer. Cooling can redistribute or precipitate the metal, so the profiles here apply at the anneal temperature.

## Values computed for the example and the checks

```
INPUTS (rough typical values for gold in silicon)
Wafer thickness: 500 um
Anneal time: 3600 s
Anneal temperature: 1273 K
Metal interstitial diffusivity: 5e-06 cm2/s
Metal interstitial surface concentration: 2e+14 cm^-3
Substitutional equilibrium concentration: 1e+16 cm^-3
Self-interstitial diffusivity: 3e-06 cm2/s
Self-interstitial equilibrium concentration: 1e+12 cm^-3
Assumed exchange rate: 10 1/s
BARE DIFFUSION
Transit time L^2/D_i: 500 s
Anneal time / transit time: 7.2
Two-sided time to 95 percent / transit time: 0.328
Two-sided time to 95 percent: 164 s
One-sided time to 95 percent / transit time: 1.312
One-sided time to 95 percent: 656 s
Shortfall at t/transit=0.1: two-sided 47.4 %, one-sided 94.9 %
Shortfall at t/transit=0.3: two-sided 6.59 %, one-sided 60.7 %
Shortfall at t/transit=1: two-sided 0.00659 %, one-sided 10.8 %
Least D_i for 95 percent, two-sided: 2.278e-07 cm2/s
Least D_i for 95 percent, one-sided: 9.111e-07 cm2/s
VACANCY TRAPPING
Delay without vacancies: 62.5 s
Vacancies 1e+14 cm^-3: delay computed 93.75 s, formula 93.75 s
Vacancies 1e+15 cm^-3: delay computed 375.00 s, formula 375.00 s
KICK-OUT, TWO METAL SOURCES, AT ANNEAL END
Central substitutional metal, computed: 6.853e+14 cm^-3
Central substitutional metal, formula: 7.368e+14 cm^-3
Surface substitutional metal: 1e+16 cm^-3
Central self-interstitials: 1.402e+13 cm^-3
Central metal interstitials: 1.922e+14 cm^-3
Central shortfall, computed: 3.886 %
Central shortfall, formula: 4.072 %
Metal flux side / self-interstitial flux side: 0.9944
Time to 95 percent, computed: 2264 s
Time to 95 percent, formula: 2387 s
Central shortfall on coarser grid: 3.885 %
LIMITS AND NEGLECTED EFFECTS
One-sided rear shortfall, computed: 22.48 %
One-sided rear shortfall, estimate: 21.4 %
Formula shortfall if D_i*C_eq is 3 times less: 12.22 %
Shortfall needed to fill all internal sites: 86.81 %
Metal uptake per wafer area: 7.666e+13 cm^-2
Supply from 10 nm gold on each face: 1.18e+17 cm^-2
Assumed metal migration energy: 0.4 eV
D_i change for 25 K temperature error: 7.424 %
Rough intrinsic carrier concentration: 4.56e+18 cm^-3
Largest metal / intrinsic carrier concentration: 0.002193
```
